# What Mean Coordination Three Says About Bonding in Amorphous GeTe

**Q:** I have a structural analysis of an amorphous GeTe film that gives a mean coordination of three. I conclude that every atom has three bonds. The constraint count supports this: I put three bonds on each atom and find 4.5 mechanical constraints per atom. Is anything wrong with that?

**A:** The conclusion does not follow from the mean. Let $r_{\rm Ge}$ and $r_{\rm Te}$ be the mean numbers of bonds on a Ge and on a Te atom. With equal numbers of the two species, the mean over all atoms is

$$r=\frac{r_{\rm Ge}+r_{\rm Te}}{2}.$$

Your network has $r=(3+3)/2=3$. Now give every Ge atom four bonds and every Te atom two. Then $r=(4+2)/2=3$ again. I shall call these the 3-3 and the 4-2 network. One number cannot fix two unknowns.

**Q:** Can the second one be built at this composition? Four bonds on each Ge and two on each Te do not seem to match.

**A:** They match if some Ge atoms bond to each other. Start from a diamond net of Ge. Each atom has four links and each link is shared by two atoms, so there are two links per Ge atom. Insert one Te atom into half of the links. That uses one Te per Ge, leaves every Ge fourfold and makes every Te twofold.

For the 3-3 case, take a simple cubic net with Ge and Te alternating, and join the atoms along each line in pairs, choosing at random for each line which of the two possible pairings is used, and keep only a choice that leaves the network in one piece. Every atom then has one bond along each of the three axes. Both are models of connectivity, with unrelaxed positions. They show what the counting allows, and are not predictions of the glass structure.

**Q:** Then the constraint count should separate them. A fourfold atom is held much more firmly than a twofold one.

**A:** It is, so let us count. Treat each bond length as one constraint and each independent bond angle as one constraint. Take an atom $i$ with $r_i$ bonds.

A bond belongs to two atoms, so each atom is assigned half of it. The stretching part is $r_i/2$.

For the angles, note that the direction of a bond in space needs two numbers, so $r_i$ directions need $2r_i$. Turning the whole group of bonds rigidly changes no angle between them, and a rotation has three parameters. The number of independent angles is therefore

$$2r_i-3,\qquad r_i\ge 2.$$

This gives 1, 3 and 5 angles for two, three and four bonds. A fourfold atom has six pairs of bonds, but only five of the six angles can be chosen independently. The formula assumes that the bonds are in general position. A perfectly straight twofold atom is an exception. The cosine of its angle is at its minimum and does not change linearly when the atom moves, so a count built on first derivatives of the cosine finds no constraint there. A bending energy $\tfrac12k(\theta-\pi)^2$ nevertheless resists bending in two independent directions, as in a linear triatomic molecule.

Adding the two parts gives

$$n_i=\frac{r_i}{2}+2r_i-3=\frac{5}{2}r_i-3 .$$

**Q:** So a fourfold atom has $n_i=7$, a threefold atom has 4.5 and a twofold atom has 2. Those are very different.

**A:** The atoms are different, but their average is not:

$$\text{4-2:}\quad n=\frac{7+2}{2}=4.5,\qquad \text{3-3:}\quad n=\frac{4.5+4.5}{2}=4.5 .$$

The reason is that $n_i$ is linear in $r_i$. For $N$ atoms,

$$n=\frac1N\sum_i\left(\frac52 r_i-3\right)=\frac52\left(\frac1N\sum_i r_i\right)-3=\frac52\,r-3 .$$

Only the mean survives the sum. The count is the mean coordination written on another scale, so it cannot serve as a second, independent piece of evidence. Even the division is the same in the two networks: $r/2=1.5$ stretching and $2r-3=3$ angular constraints per atom.

A quantity that is not linear can see the difference. The mean of $r_i^2$ is $(16+4)/2=10$ in the 4-2 network and 9 in the 3-3 network, but that is not what your analysis delivers.

**Q:** Equal counts might still hide a mechanical difference. Perhaps one of the networks has loose parts.

**A:** That is a fair objection, because the count does not ask whether constraints on different atoms repeat each other. Each atom has three coordinates, so the count balances the freedoms when

$$\frac52 r-3=3\quad\Rightarrow\quad r=\frac{6}{5/2}=2.4 .$$

At $r=3$ there are $4.5-3=1.5$ constraints per atom in excess. An excess does not by itself prove rigidity, since the surplus could sit in one region while another stays loose.

For the two explicit networks this was tested. Every atom was first shifted at random from its ideal position, so that no Te atom of the 4-2 network sits exactly on the straight line between its neighbours. All bond lengths and angles were differentiated with respect to all atomic positions, and the motions that change none of them to first order were counted. In a periodic cell of fixed shape, the 4-2 network with 128 atoms has three such motions, and so does the 3-3 network with 216 atoms. A displacement of the whole network along each of the three axes changes no length or angle, so these translations account for all three. Neither sample has a loose part. For the 3-3 network this depends on having chosen a connected sample. Random pairing sometimes closes eight atoms into a separate cube, which can then move on its own although the count is still 4.5.

This does not make them equally stiff. Stiffness depends on force constants. If every force constant is doubled at fixed geometry, every elastic modulus doubles while the count stays at 4.5.

**Q:** It still looks like a coincidence that two such different bonding schemes land on the same mean.

**A:** There is a common cause, within a simple electron-pair picture. Suppose that every atom has a filled octet, made of $r_i$ two-electron bonds and $4-r_i$ lone pairs. Half of each bond pair is assigned to each partner, so the atom's share of the electrons is

$$r_i+2(4-r_i)=8-r_i .$$

Averaged over a neutral network, this share must equal the mean number of valence electrons. Ge brings four and Te brings six, so the mean is five:

$$8-r=5\quad\Rightarrow\quad r=3 .$$

Any arrangement that fills all octets at this composition has mean coordination three. The electrons can be distributed in different ways. The formal charge of an atom is the number of valence electrons it brings minus its share:

$$q_{\rm Ge}=4-(8-r_{\rm Ge})=r_{\rm Ge}-4,\qquad q_{\rm Te}=6-(8-r_{\rm Te})=r_{\rm Te}-2,$$

in units of the elementary charge. In the 4-2 network both vanish. In the 3-3 network Ge has $-1$ and Te has $+1$. These are bookkeeping charges. They follow from splitting each bond pair equally and say nothing reliable about the real charge distribution.

**Q:** Could I vary the composition? The 4-2 network should follow the Ge content, while mine stays at three.

**A:** Let $x$ be the fraction of Ge atoms. The 4-2 rule gives

$$r=4x+2(1-x)=2+2x .$$

The mean number of valence electrons is $4x+6(1-x)=6-2x$, so filled octets require

$$r=8-(6-2x)=2+2x .$$

This is the same line. A network that stays threefold on every atom away from $x=1/2$ must therefore give up the filled octets. If you keep them, some atoms of your network have to change coordination, and the mean then moves along with that of the 4-2 network. A composition series can therefore rule out a network that stays threefold at every composition, but what it tests is the octet rule. Among networks that keep filled octets it does not choose, and it does not tell you which scheme holds at $x=1/2$.

**Q:** What would separate them, then?

**A:** Ask which species the neighbours belong to. Let $N_{ab}$ be the mean number of $b$ neighbours of an $a$ atom. The total for each species is

$$r_{\rm Ge}=N_{\rm GeGe}+N_{\rm GeTe},\qquad r_{\rm Te}=N_{\rm TeTe}+N_{\rm TeGe}.$$

Every Ge-Te bond has one end on each species. With equal numbers of Ge and Te atoms, dividing the number of these bonds by either one gives the same result, so $N_{\rm GeTe}=N_{\rm TeGe}$. Subtracting the two totals removes them:

$$N_{\rm GeGe}-N_{\rm TeTe}=r_{\rm Ge}-r_{\rm Te}\equiv\Delta .$$

The difference is $\Delta=2$ for the 4-2 network and $\Delta=0$ for the 3-3 network. Together with $r_{\rm Ge}+r_{\rm Te}=6$ it gives

$$r_{\rm Ge}=3+\frac{\Delta}{2},\qquad r_{\rm Te}=3-\frac{\Delta}{2}.$$

Since $N_{\rm TeTe}$ cannot be negative, the 4-2 network must have $N_{\rm GeGe}\ge 2$. The 3-3 network can do without any Ge-Ge bond, as the alternating cubic model shows.

**Q:** So if I detect Ge-Ge bonds, the glass is of the 4-2 kind?

**A:** No, because a 3-3 network can be chemically disordered. Keep all bonds of the cubic model and exchange the species labels at random. One such sample has $N_{\rm GeGe}=1.389$ and also $N_{\rm TeTe}=1.389$. It has many Ge-Ge bonds, yet every atom is still threefold and $\Delta=0$.

The reverse case also occurs. If the Te atoms are dropped at random into the links of the diamond net, some links receive more than one and Te-Te bonds appear. One sample has $N_{\rm GeGe}=2.406$ and $N_{\rm TeTe}=0.406$, so $\Delta=2.000$, as fourfold Ge and twofold Te require. You need both partial numbers. A single total coordination number is one equation for three unknown partial numbers, so it cannot supply them.

**Q:** And if I find $\Delta=1$?

**A:** Then $r_{\rm Ge}=3.5$ and $r_{\rm Te}=2.5$. One reading is a mixture. Let a fraction $p$ of the Ge atoms be fourfold, let the same fraction of the Te atoms be twofold, and let all others be threefold. Then

$$r_{\rm Ge}=4p+3(1-p)=3+p,\qquad r_{\rm Te}=2p+3(1-p)=3-p,$$

so $\Delta=2p$, and $\Delta=1$ means $p=1/2$. For every $p$ from 0 to 1 the mean is 3 and the count is 4.5, so a whole family of networks shares your two numbers.

This reading still assumes which coordinations occur. A set of Ge atoms that is half fourfold and half twofold also has $r_{\rm Ge}=3$. To identify the sites you need the distribution of coordination and angles, atom by atom.

**Q:** Let me put numbers on my film. It is 20 nm thick and works at 85 °C. How many Ge-Ge bonds would the 4-2 network need?

**A:** Take a rough mass density of 5.6 g/cm³. The mean molar mass is $(72.63+127.60)/2=100.1$ g/mol, and with the Avogadro constant $N_{\rm A}$ the atom density is

$$\rho=\frac{5.6\ \mathrm{g/cm^3}}{100.1\ \mathrm{g/mol}}\,N_{\rm A}\approx3.4\times10^{22}\ \mathrm{cm^{-3}} .$$

With $N_{\rm GeGe}=2$ and each bond shared by two atoms, there is one Ge-Ge bond per Ge atom, or half a bond per atom of the film. The least density of Ge-Ge bonds is thus half of $\rho$, about $1.7\times10^{22}$ cm⁻³. The network has 1.5 bonds per atom in total, so one bond in three joins two Ge atoms. In a 4-2 glass these bonds are a main part of the structure and cannot be treated as dilute defects.

**Q:** Would the distances between second neighbours help?

**A:** Only if you know the bond lengths as well as the angles. Two neighbours of the same Ge atom, each at distance $d$ and separated by the angle $\theta$, form an isosceles triangle whose base is

$$s=2d\sin\frac{\theta}{2}.$$

Let fourfold Ge have the ideal tetrahedral angle of 109.47° and threefold Ge have right angles. With the same rough bond length $d=0.27$ nm held fixed for all bonds, $s$ is 0.44 nm in the first case and 0.38 nm in the second.

This separation relies on the common bond length. Tetrahedral Ge tends to have shorter bonds to Te than threefold Ge. A bond length of 0.26 nm at 109.47° and one of 0.283 nm at 95° both give $s\approx0.42$ nm. A second-neighbour distance alone therefore does not identify the site, and the angles themselves are needed.

Thermal bending blurs the angles. For a single harmonic angle that moves independently, with stiffness $k_\theta$, equipartition gives $\tfrac12k_\theta\langle\delta\theta^2\rangle=\tfrac12k_{\rm B}T$. At 85 °C the thermal energy is 0.0309 eV, and an assumed stiffness of 2.0 eV/rad² gives

$$\delta\theta_{\rm rms}=\sqrt{\frac{0.0309}{2.0}}\ \mathrm{rad}\approx0.124\ \mathrm{rad}\approx7^\circ .$$

Including the solid-angle factor for an angle centred at 100° lowers this by about 1 percent. In a network with more constraints than freedoms the angles also hold each other back, so for harmonic, unstressed bonds the 7° is an upper estimate at this stiffness. A softer angle would spread more. The two ideal angles differ by 19.5°. With equal numbers of fourfold and threefold Ge, the fourfold atoms supply six angles each and the threefold atoms three, so the two peaks have weights 2:1. Broadened by 7° around each ideal angle, the distribution still has two maxima, but only just: the dip between them lies 2 to 3 percent below the smaller one. The dip disappears if the width exceeds about 7.4°, if the threefold angle opens to 93° or 95°, or if the fourfold sites outnumber the threefold ones by more than about 1.2 to 1. Static disorder adds to the width, and it is not included here.

**Q:** You have assumed that all angles count. What if the angles at Te are too soft to act as constraints?

**A:** Then the equality fails. Keep the stretching constraints and the Ge angles, and drop all Te angles. Ge atoms are half of the total, so

$$n=\frac r2+\frac12\left(2r_{\rm Ge}-3\right),$$

which gives

$$\text{4-2:}\quad 1.5+\frac52=4.0,\qquad \text{3-3:}\quad 1.5+\frac32=3.0 .$$

The 3-3 network loses more because its Te atoms had three angles each instead of one. Its count ends at the balance point, while that of the 4-2 network still has an excess of one constraint per atom. Balance in the count does not make the 3-3 network rigid. At exact balance, each constraint that merely repeats others leaves one motion free. In a periodic cell three of these motions are the translations of the whole network, and any further ones are loose motions. The shared count of 4.5 therefore depends on treating the angles of both species as intact.

**Q:** Are there other ways to break it?

**A:** Atoms with a single bond break the linear law. One bond has no angle, so its constraint count is $1/2$, while $5r_i/2-3$ would give $-1/2$. Each onefold atom adds one to the linear result, and a fraction $f$ of them gives

$$n=\frac52r-3+f .$$

Take half of all atoms as fourfold Ge, a quarter as onefold Te and a quarter as threefold Te. The mean is $2+0.25+0.75=3$, but the count is

$$n=0.5\times7+0.25\times0.5+0.25\times4.5=4.75 .$$

Here mean coordination three does not even fix the constraint count.

**Q:** How close is any of this to a real film?

**A:** The density and bond length are rough values for amorphous GeTe, the bending stiffness is an assumption made for illustration, and a thickness of some tens of nanometres is ordinary for a phase-change layer. Atomistic simulations of the quenched melt find both tetrahedral and pyramidal Ge sites, so neither pure network should be taken as the real glass. They also find fourfold Ge in a distorted octahedral geometry, with angles near 90° and 180°, which the two-electron octet picture does not describe. In the real glass a fourfold Ge atom need not be tetrahedral. A further simplification is that a bond is either present or absent. Some neighbours sit at intermediate distances, and the coordination depends on where you stop counting. If one atom in ten of the 3-3 network gains a bond in this way, $r$ becomes 3.1 and $n$ becomes $2.5\times3.1-3=4.75$.

Two other corrections are smaller for your film. An atomic layer is about $\rho^{-1/3}=0.31$ nm thick, so the two surfaces hold a fraction $2\times0.31/20=0.031$ of the atoms. If each of these is threefold and loses one bond, the count falls by $2.5\times0.031\approx0.08$ per atom. A Ge fraction of 0.508 in the 4-2 network raises $r$ by 0.016 and $n$ by 0.04. Soft Te angles would have the largest effect of the cases considered here: dropping them lowers the count by 0.5 in the 4-2 network and by 1.5 in the 3-3 network.

**Q:** I had planned to infer the gap states from the threefold network. Can I at least keep that?

**A:** Not on the strength of these numbers. The constraint count contains bond lengths and angles, but no orbital energy and no electronic coupling. The electron count does not help either, since both networks have five valence electrons per atom and filled octets. Yet their electronic problems differ: one must contain Ge-Ge bonds in large number, and the other may have none. Where the levels lie in the gap has to be calculated for a definite atomic structure, or measured.

What your analysis supports is a mean coordination of three, which agrees with filled octets at this composition. To say more about the bonding, you need $N_{\rm GeGe}$ and $N_{\rm TeTe}$ separately, and then the spread of coordination and angles within each species. The numerical output below lists the values for both networks.

## Computed results

```
Independent angles for r = 1..6: [0, 1, 3, 5, 7, 9]
Balance point, mean coordination: 2.40
4-2 network, atoms in periodic cell: 128
4-2 r_Ge, r_Te, mean r: 4.00, 2.00, 3.00
4-2 mean of r squared: 10.00
4-2 stretching, angular, total constraints per atom: 1.50, 3.00, 4.50
4-2 zero modes of full constraint matrix: 3
4-2 valence electrons per atom: 5.00
4-2 N_GeGe, N_GeTe, N_TeTe: 2.00, 2.00, 0.00
4-2 constraints per atom, Te angles soft: 4.00
3-3 network, atoms in periodic cell: 216
3-3 r_Ge, r_Te, mean r: 3.00, 3.00, 3.00
3-3 mean of r squared: 9.00
3-3 stretching, angular, total constraints per atom: 1.50, 3.00, 4.50
3-3 zero modes of full constraint matrix: 3
3-3 valence electrons per atom: 5.00
3-3 N_GeGe, N_GeTe, N_TeTe: 0.00, 3.00, 0.00
3-3 constraints per atom, Te angles soft: 3.00
4-2 with Te chains, N_GeGe, N_TeTe: 2.406, 0.406
3-3 with exchanged species, N_GeGe, N_TeTe: 1.389, 1.389
Onefold-atom case, fraction, mean r, constraints: 0.25, 3.00, 4.75
Ge-rich 4-2, Ge fraction, mean r, constraints: 0.5079, 3.0159, 4.5397
Rough mass density: 5.6 g/cm3
Molar masses Ge, Te: 72.63, 127.60 g/mol
Atom density: 3.37e+22 cm^-3
Least Ge-Ge bond density in 4-2: 1.68e+22 cm^-3
Rough bond length: 0.27 nm
Ideal angles, tetrahedral and right: 109.47, 90.00 degrees
Second-neighbour distances across Ge: 0.441, 0.382 nm
Temperature of use: 85 C = 358.15 K
Thermal energy: 0.0309 eV
Rough bending stiffness: 2.0 eV/rad^2
Thermal rms angle, harmonic and quadrature: 7.12, 7.06 degrees
Film thickness, atomic layer: 20, 0.310 nm
Surface atom fraction: 0.0310
Constraint loss, one bond lost per surface atom: 0.077 per atom
Extra weak bond on fraction 0.10 of 3-3 atoms, constraints: 4.75 per atom
```
